# First-order direct perturbation theory for Dirac-Kohn-Sham energies: test program

```python
"""First-order direct perturbation theory (DPT) for Dirac-Kohn-Sham energies.

Result under test, in Hartree atomic units with lam = 1/c^2:
    eps1 = <chi0| v - eps0 |chi0>,   chi0 = (sigma.p) phi0 / 2,
is the first-order coefficient of lam in a fixed potential v and equals the
Pauli expectation value.  The occupation-weighted sum of eps1 is the
first-order total Kohn-Sham energy; a self-consistent orbital energy also has
the expectation value of the first-order change of the potential.

Symbols: u = r * large radial function, w = r * scaled small radial function,
kappa = relativistic angular quantum number, l = orbital angular momentum,
Z = nuclear charge, s = lam * c^2 (s = 0 nonrelativistic, s = 1 physical).
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.constants import fine_structure, physical_constants

c_light = 1.0 / fine_structure
lam_phys = fine_structure**2
hartree_ev = physical_constants["Hartree energy in eV"][0]


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


# --- Spinor identity, checked by Cartesian differentiation -----------------
x, y, z = sp.symbols("x y z", real=True)
radius = sp.sqrt(x**2 + y**2 + z**2)
t = sp.symbols("t", positive=True)
pauli = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
sigma_r = (x * pauli[0] + y * pauli[1] + z * pauli[2]) / radius
s_spinor = sp.Matrix([1, 0])
p_spinor = sp.Matrix([(x + sp.I * y) / radius, 0])
spinors = {-1: s_spinor, 1: sigma_r * s_spinor,
           -2: p_spinor, 2: sigma_r * p_spinor}
g_radial = (1 + t) * sp.exp(-2 * t)
point = {x: sp.Rational(3, 10), y: -sp.Rational(2, 5), z: sp.Rational(7, 10)}
for kappa, omega in spinors.items():
    phi = g_radial.subs(t, radius) * omega
    left = sp.zeros(2, 1)
    for matrix, coordinate in zip(pauli, (x, y, z)):
        left += -sp.I * matrix * phi.diff(coordinate)
    factor = (sp.diff(g_radial, t) + (kappa + 1) * g_radial / t).subs(t, radius)
    right = -sp.I * factor * sigma_r * omega
    for a, b in zip(left, right):
        assert abs(complex(sp.N(a.subs(point))) - complex(sp.N(b.subs(point)))) < 1e-11

# --- Coulomb field: exact rational integrals -------------------------------
Zc = sp.Integer(3)
r_s = sp.symbols("r", positive=True)
mp.mp.dps = 80
for n in range(1, 4):
    decay = Zc / n

    def integral(polynomial):
        """Integral over r of polynomial * exp(-2 Z r / n)."""
        terms = sp.Poly(sp.expand(polynomial), r_s).terms()
        return sum(co * sp.factorial(k[0]) / (2 * decay)**(k[0] + 1)
                   for k, co in terms)

    def derivative(polynomial):
        return sp.expand(sp.diff(polynomial, r_s) - decay * polynomial)

    for kappa in [k for k in range(-n, n) if k != 0]:
        l = orbital_l(kappa)
        P = sp.expand(r_s**(l + 1)
                      * sp.assoc_laguerre(n - l - 1, 2 * l + 1, 2 * decay * r_s))
        norm = integral(P**2)
        dP = derivative(P)
        W = -Zc / r_s + Zc**2 / (2 * sp.Integer(n)**2)
        D = sp.expand(dP + kappa * P / r_s)
        dpt = integral(W * D**2) / (4 * norm)
        p2 = sp.expand(derivative(dP) - l * (l + 1) * P / r_s**2)
        mass_velocity = -integral(p2**2) / (8 * norm)
        slope0 = dP.subs(r_s, 0)
        contact = Zc * slope0**2 / (8 * norm)
        spin_orbit = 0
        if l > 0:
            spin_orbit = -sp.Rational(kappa + 1, 4) * Zc \
                * integral(P**2 / r_s**3) / norm
        assert sp.simplify(dpt - mass_velocity - contact - spin_orbit) == 0
        surface = sp.expand(-W * P * dP + Zc * P**2 / (2 * r_s**2)
                            - kappa * W * P**2 / r_s).subs(r_s, 0)
        assert sp.simplify(surface / (4 * norm) - contact) == 0
        closed = -Zc**4 / (2 * sp.Integer(n)**3) \
            * (sp.Rational(1, abs(kappa)) - sp.Rational(3, 4 * n))
        assert sp.simplify(dpt - closed) == 0
        small = mp.mpf(10)**(-25)
        q = n - abs(kappa) + mp.sqrt(kappa**2 - 9 * small)
        level = (1 / mp.sqrt(1 + 9 * small / q**2) - 1) / small
        slope = (level + mp.mpf(9) / (2 * n**2)) / small
        assert abs(slope - mp.mpf(dpt.p) / dpt.q) < mp.mpf(10)**(-18)

# --- Exact projection identity for a strongly relativistic 1s level --------
mp.mp.dps = 25
Zh = mp.mpf(80)
lam_h = mp.mpf(lam_phys)
gam = mp.sqrt(1 - Zh**2 * lam_h)
eps_exact = (gam - 1) / lam_h
eps_nonrel = -Zh**2 / 2
ratio_small = -Zh / (1 + gam)
cuts = [0, 0.1 / Zh, 1 / Zh, 5 / Zh, 15 / Zh, 40 / Zh]
overlap = mp.quad(lambda r: r**(1 + gam) * mp.exp(-2 * Zh * r), cuts)
coupling = mp.quad(lambda r: (-Zh / 2) * ratio_small * (-Zh / r - eps_exact)
                   * r**(1 + gam) * mp.exp(-2 * Zh * r), cuts)
shift_projection = lam_h * coupling / overlap
assert abs(shift_projection / (eps_exact - eps_nonrel) - 1) < 1e-9

# --- Radial B-spline basis and quadrature ----------------------------------
Z = 30
box, intervals, degree, stretch = 25.0, 48, 7, 11.0
breaks = box * np.expm1(stretch * np.arange(intervals + 1) / intervals) \
    / np.expm1(stretch)
breaks[-1] = box
knots = np.r_[[0.0] * degree, breaks, [box] * degree]
n_basis = len(knots) - degree - 1
splines = BSpline(knots, np.eye(n_basis), degree)
nodes, node_weights = np.polynomial.legendre.leggauss(12)
half = np.diff(breaks) / 2
r = (breaks[:-1, None] + half[:, None] * (nodes + 1)).ravel()
wt = (half[:, None] * node_weights).ravel()
B0, B1, B2 = splines(r), splines(r, nu=1), splines(r, nu=2)
B1_origin = splines(np.array([0.0]), nu=1)[0]
laplace = (B1[:, 1:-1] * wt[:, None]).T @ B1[:, 1:-1]

channels = {-1: 4, 1: 2, -2: 2, 2: 1, -3: 1}   # kappa: occupied levels
basis = {}
for kappa in channels:
    keep = slice(orbital_l(kappa) + 1, n_basis - 1)
    b = B0[:, keep]
    d = B1[:, keep] + kappa * b / r[:, None]
    overlap_b = (b * wt[:, None]).T @ b
    kinetic = 0.5 * (d * wt[:, None]).T @ d
    basis[kappa] = (keep, b, d, overlap_b, kinetic)


def solve_channel(v, kappa, lam, count):
    """Lowest electron levels of one kappa; lam = 0 is nonrelativistic."""
    keep, b, d, S, T = basis[kappa]
    size = b.shape[1]
    V = (b * (wt * v)[:, None]).T @ b
    if lam == 0:
        H, M, first = T + V, S, 0
    else:
        V_small = 0.25 * lam * (d * (wt * v)[:, None]).T @ d
        zero = np.zeros_like(S)
        H = np.block([[V, T], [T, V_small - T]])
        M = np.block([[S, zero], [zero, 0.5 * lam * T]])
        first = size
    values, vectors = eigh(H, M)
    result = []
    for k in range(count):
        e, vec = values[first + k], vectors[:, first + k]
        for _ in range(2):              # removes rounding error of eigh
            vec = np.linalg.solve(H - e * M, M @ vec)
            vec /= np.sqrt(vec @ M @ vec)
            e = vec @ H @ vec
        upper = vec[:size]
        lower = upper if lam == 0 else vec[size:]
        result.append((e, upper, b @ upper, 0.5 * d @ lower))
    return result


def fields(rho):
    """Hartree and exchange potentials of the radial density rho."""
    charge = wt @ rho
    coef = np.linalg.solve(laplace, B0[:, 1:-1].T @ (wt * rho / r))
    y_h = charge * r / box + B0[:, 1:-1] @ coef
    dy_h = charge / box + B1[:, 1:-1] @ coef
    v_x = -np.cbrt(3 * rho / (4 * np.pi * r**2) / np.pi)
    return y_h / r, v_x, dy_h / r - y_h / r**2


def self_consistent(lam, v):
    trials, residuals = [], []
    for iteration in range(70):
        levels, rho = {}, np.zeros_like(r)
        for kappa, count in channels.items():
            for k, level in enumerate(solve_channel(v, kappa, lam, count)):
                levels[kappa, k] = level
                rho += 2 * abs(kappa) * (level[2]**2 + lam * level[3]**2)
        v_h, v_x, _ = fields(rho)
        res = -Z / r + v_h + v_x - v
        change = np.sqrt(wt @ (rho * res**2))
        if change < 1e-9:
            break
        trials, residuals = (trials + [v])[-6:], (residuals + [res])[-6:]
        step = 0.4 * res
        if iteration > 4:
            dF = np.array([f - res for f in residuals[:-1]])
            dV = np.array([f - v for f in trials[:-1]])
            mix = np.linalg.lstsq((dF * r).T, -res * r, rcond=1e-12)[0]
            step = step + mix @ (dV + 0.4 * dF)
        v = v + step
    assert change < 1e-7, change
    energy = sum(2 * abs(key[0]) * lev[0] for key, lev in levels.items())
    energy += wt @ (rho * (-v - Z / r + 0.5 * v_h + 0.75 * v_x))
    return energy, levels, v, rho


# Accuracy of the Dirac basis on the elementary one-electron 1s level
gamma_30 = np.sqrt(1 - Z**2 * lam_phys)
basis_error = solve_channel(-Z / r, -1, lam_phys, 1)[0][0] + Z**2 / (1 + gamma_30)
assert abs(basis_error) < 1e-3

# --- Zn atom: nonrelativistic, weakly relativistic and physical ------------
v_start = -(1 + (Z - 1) / (1 + 0.8 * r * Z**(1 / 3))**2) / r
E0, lev0, v0, rho0 = self_consistent(0.0, v_start)
s_small, s_large = 0.04, 0.08
Ea, leva, va, _ = self_consistent(s_small * lam_phys, v0)
Eb, levb, vb, _ = self_consistent(s_large * lam_phys, v0)
E_full, lev_full, _, _ = self_consistent(lam_phys, v0)


def initial_slope(f0, fa, fb):
    """Derivative with respect to s at s = 0, quadratic error removed."""
    return 2 * (fa - f0) / s_small - (fb - f0) / s_large


v_slope = initial_slope(v0, va, vb)
drho0 = np.zeros_like(r)
for (kappa, k), (e, coef, u, w) in lev0.items():
    drho0 += 4 * abs(kappa) * u * (B1[:, basis[kappa][0]] @ coef)
_, vx0, dv_hartree = fields(rho0)
dv_regular = dv_hartree + vx0 * (drho0 / rho0 - 2 / r) / 3

table, E_first = [], 0.0
for (kappa, k), (e, coef, u, w) in lev0.items():
    l, keep = orbital_l(kappa), basis[kappa][0]
    du, d2u = B1[:, keep] @ coef, B2[:, keep] @ coef
    dpt = lam_phys * (wt @ ((v0 - e) * w**2))
    mv = -lam_phys / 8 * (wt @ (d2u - l * (l + 1) * u / r**2)**2)
    darwin = -lam_phys / 4 * (wt @ (dv_regular * (u * du - u**2 / r)))
    if l == 0:
        darwin += lam_phys * Z / 8 * (B1_origin[keep] @ coef)**2
    so = -lam_phys * (kappa + 1) / 4 * (wt @ ((Z / r**2 + dv_regular) / r * u**2))
    assert abs(mv + darwin + so - dpt) < 1e-5 * abs(mv), (kappa, k)
    response = wt @ (v_slope * u**2)
    slope = initial_slope(e, leva[kappa, k][0], levb[kappa, k][0])
    assert abs(dpt + response - slope) < 1e-5 + 1e-4 * abs(dpt), (kappa, k)
    E_first += 2 * abs(kappa) * dpt
    name = f"{l + 1 + k}{'spd'[l]}{2 * abs(kappa) - 1}/2"
    table.append((name, e, mv, darwin, so, dpt, response, slope,
                  lev_full[kappa, k][0] - e))

E_slope = initial_slope(E0, Ea, Eb)
assert abs(E_slope / E_first - 1) < 1e-4
rest_a = Ea - E0 - s_small * E_first
rest_b = Eb - E0 - s_large * E_first
assert 3.9 < rest_b / rest_a < 4.15      # remainder is of second order in lam

print(f"speed of light c = {c_light:.6f} a.u.")
print("One-electron 1s level, Z = 80, energies in hartree")
print(f"  nonrelativistic energy   {float(eps_nonrel):.4f}")
print(f"  exact Dirac energy       {float(eps_exact):.4f}")
print(f"  exact shift              {float(eps_exact - eps_nonrel):.4f}")
print(f"  shift from projection    {float(shift_projection):.4f}")
print(f"  first-order shift        {float(-Zh**4 * lam_h / 8):.4f}")
print("Zn atom, nonrelativistic LDA exchange only, no Breit term, energies in hartree")
print(f"  Dirac basis error, one-electron 1s, Z = 30: {basis_error:.1e}")
print(f"  nonrelativistic total energy    {E0:.4f}")
print(f"  first-order DPT correction      {E_first:.4f}")
print(f"  slope from self-consistent runs {E_slope:.4f}")
print(f"  full Dirac-Kohn-Sham energy     {E_full:.3f}")
print(f"  full relativistic correction    {E_full - E0:.3f}")
print(f"  remainder beyond first order    {E_full - E0 - E_first:.3f}")
print(f"  remainder ratio, s = {s_large} to {s_small}: {rest_b / rest_a:.3f}")
print(f"  first-order correction in eV    {E_first * hartree_ev:.2f}")
print(f"  full correction in eV           {(E_full - E0) * hartree_ev:.1f}")
print("Pauli parts per electron, hartree")
print("level   mass-velocity    Darwin  spin-orbit    DPT")
for row in table:
    print(f"{row[0]:6s} {row[2]:12.5f} {row[3]:11.5f} {row[4]:10.5f} {row[5]:10.5f}")
print("Orbital energies, hartree (first order = DPT + response)")
print("level     nonrel.     DPT   response first-order  slope  full shift")
for row in table:
    print(f"{row[0]:6s} {row[1]:10.4f} {row[5]:9.5f} {row[6]:9.5f} "
          f"{row[5] + row[6]:9.5f} {row[7]:9.5f} {row[8]:9.4f}")
print("tests ok")
```

It prints:

```
speed of light c = 137.035999 a.u.
One-electron 1s level, Z = 80, energies in hartree
  nonrelativistic energy   -3200.0000
  exact Dirac energy       -3532.1921
  exact shift              -332.1921
  shift from projection    -332.1921
  first-order shift        -272.6469
Zn atom, nonrelativistic LDA exchange only, no Breit term, energies in hartree
  Dirac basis error, one-electron 1s, Z = 30: 3.1e-08
  nonrelativistic total energy    -1773.9099
  first-order DPT correction      -16.4284
  slope from self-consistent runs -16.4284
  full Dirac-Kohn-Sham energy     -1790.730
  full relativistic correction    -16.820
  remainder beyond first order    -0.392
  remainder ratio, s = 0.08 to 0.04: 4.005
  first-order correction in eV    -447.04
  full correction in eV           -457.7
Pauli parts per electron, hartree
level   mass-velocity    Darwin  spin-orbit    DPT
1s1/2     -25.81263    20.67735   -0.00000   -5.13528
2s1/2      -3.09368     1.95091   -0.00000   -1.14276
3s1/2      -0.47885     0.28854   -0.00000   -0.19031
4s1/2      -0.02620     0.01567   -0.00000   -0.01053
2p1/2      -0.46984    -0.01174   -0.56763   -1.04921
3p1/2      -0.07744    -0.00151   -0.07281   -0.15176
2p3/2      -0.46984    -0.01174    0.28381   -0.19777
3p3/2      -0.07744    -0.00151    0.03641   -0.04255
3d3/2      -0.01025    -0.00049   -0.00795   -0.01870
3d5/2      -0.01025    -0.00049    0.00530   -0.00545
Orbital energies, hartree (first order = DPT + response)
level     nonrel.     DPT   response first-order  slope  full shift
1s1/2   -344.8860  -5.13528   0.91715  -4.21813  -4.21812   -4.3193
2s1/2    -41.4712  -1.14276   0.22608  -0.91668  -0.91668   -0.9419
3s1/2     -4.5199  -0.19031   0.04226  -0.14805  -0.14805   -0.1529
4s1/2     -0.1854  -0.01053   0.00538  -0.00515  -0.00515   -0.0054
2p1/2    -36.5867  -1.04921   0.26859  -0.78062  -0.78062   -0.8011
3p1/2     -2.9695  -0.15176   0.04233  -0.10944  -0.10944   -0.1131
2p3/2    -36.5867  -0.19777   0.26859   0.07082   0.07082    0.0740
3p3/2     -2.9695  -0.04255   0.04233  -0.00022  -0.00022   -0.0000
3d3/2     -0.3482  -0.01870   0.02634   0.00764   0.00764    0.0077
3d5/2     -0.3482  -0.00545   0.02634   0.02089   0.02089    0.0208
tests ok
```
